# Linear tetrahedron density of states: limits, scaling and a silicon-like valence band

## Conventions and the starting formula

I take one band and one tetrahedron with corner energies sorted as $e_1<e_2<e_3<e_4$, and write $e_{ij}=e_i-e_j$. The fraction of the zone volume inside it is $f$. Spin is not counted in $f$. The band is interpolated linearly between the corners, $n(E)$ is the number of states below $E$, and $g=dn/dE$.

For $e_1<E<e_2$ the region below $E$ is a small tetrahedron at corner 1. Its edges are the fractions $(E-e_1)/e_{j1}$ of the full edges, so

$$n=f\,\frac{(E-e_1)^3}{e_{21}e_{31}e_{41}} .$$

For $e_2<E<e_3$ this small tetrahedron overshoots corner 2. The excess is itself a tetrahedron with its apex at corner 2, and I subtract it. With $u=E-e_2$,

$$n=f\left[\frac{(u+e_{21})^3}{e_{21}e_{31}e_{41}}-\frac{u^3}{e_{21}e_{32}e_{42}}\right]
=\frac{f}{e_{31}e_{41}}\left[e_{21}^2+3e_{21}u+3u^2-\frac{e_{31}+e_{42}}{e_{32}e_{42}}u^3\right].$$

For $e_3<E<e_4$ the missing part is a small tetrahedron at corner 4:

$$n=f\left[1-\frac{(e_4-E)^3}{e_{41}e_{42}e_{43}}\right].$$

Differentiation gives

$$g=\begin{cases}
\dfrac{3f(E-e_1)^2}{e_{21}e_{31}e_{41}}, & e_1<E<e_2\\
\dfrac{f}{e_{31}e_{41}}\left[3e_{21}+6u-\dfrac{3(e_{31}+e_{42})u^2}{e_{32}e_{42}}\right], & e_2<E<e_3\\
\dfrac{3f(e_4-E)^2}{e_{41}e_{42}e_{43}}, & e_3<E<e_4
\end{cases}$$

and $g=0$ outside. Only ratios of volumes entered, so at fixed $f$ and fixed corner energies neither $n$ nor $g$ depends on the tetrahedron's shape.

## Dimensional analysis

A common energy shift changes nothing, and $g$ has the dimension of inverse energy. I therefore set

$$g=\frac{f}{e_{41}}\,\Phi(x;a,b),\qquad x=\frac{E-e_1}{e_{41}},\quad a=\frac{e_{21}}{e_{41}},\quad b=\frac{e_{31}}{e_{41}} .$$

Three numbers remain, with $0<a<b<1$. Reversing the energy axis maps $(x,a,b)$ to $(1-x,1-b,1-a)$, so each limit at the bottom gives one at the top.

## Regimes of the corner energies

**Two lowest corners merge, $a\to0$.** At fixed $x$ between $a$ and $b$ I expand to first order:

$$\Phi=\frac{6x}{b}-\frac{3(1+b)x^2}{b^2}-\frac{3a}{b}\left[1-\frac{2(1+b)x}{b}+\frac{(1+b+b^2)x^2}{b^2}\right]+O(a^2).$$

For $a\ll x\ll b$ this is $6(x-a/2)/b$: a linear onset, displaced by $a/2$. Below $x=a$ the onset is $3x^2/(ab)$. The displaced line is tangent to that parabola at $x=a$, which puts the crossover at $E=e_2$.

**Three lowest corners merge, $a,b\to0$.** For $x>b$,

$$\Phi=3(1-x)^2\,[1+a+b+\dots].$$

The limiting density jumps from zero to $3f/e_{41}$ at the bottom. At finite $b$ the jump is spread over $0<x<b$.

**Middle corners merge or separate.** On the middle branch $d\Phi/dx=0$ gives

$$x_*=\frac{b}{1+b-a},\qquad \Phi_*=\frac{3}{1+b-a},\qquad g_{\max}=\frac{3f}{e_{41}+e_{32}} .$$

The first branch rises and the last one falls, so this is the global maximum. Let $d=b-a=e_{32}/e_{41}$. Then

- $d\to0$: $\Phi_*=3(1-d+\dots)$, and the peak becomes a cusp with slopes $6/a$ and $-6/(1-a)$;
- $d\to1$: $\Phi_*=\tfrac32+\tfrac34(1-d)+\dots$, and the limiting profile is $6x(1-x)$.

At fixed $f$ and $e_{41}$ the peak height thus lies between $3f/(2e_{41})$ and $3f/e_{41}$.

**All corners merge, $e_{41}\to0$.** For a smooth weight $W(E)$ I average over the tetrahedron with uniform barycentric weights:

$$\int gW\,dE=f\left[W(\bar e)+\tfrac12\sigma^2W''(\bar e)+O(e_{41}^3)\right],\quad
\bar e=\tfrac14\sum_i e_i,\quad \sigma^2=\tfrac1{20}\sum_i(e_i-\bar e)^2 .$$

The limit is a delta function of weight $f$. Smearing by minus the energy derivative of the Fermi function adds the variance $\pi^2(k_BT)^2/3$. The crossover from thermal width to tetrahedron width is therefore at $\sigma=\pi k_BT/\sqrt3$.

## Mesh spacing near the valence-band top

Now I need a band. My model is isotropic and parabolic, $E=-Ak^2$ with $A=\hbar^2/(2m)$, and its top lies at $\Gamma$. The mass is assumed to be $m=$ 0.5 $m_e$. A cubic mesh of spacing $h$ has a point at $\Gamma$. Each cube is cut into six tetrahedra that share the body diagonal pointing away from $\Gamma$, mirrored between octants. The natural energy is

$$\varepsilon_c=Ah^2 .$$

A tetrahedron touching $\Gamma$ has corner energies $-3\varepsilon_c,-2\varepsilon_c,-\varepsilon_c,0$. Hence $a=1/3$, $b=2/3$, $g_{\max}=3f/(4\varepsilon_c)$ and $\sigma=\varepsilon_c/2$.

Let $\Omega(\varepsilon)$ be the $k$-space volume between the top and a depth $\varepsilon$. The parabolic band has $\Omega_0=\tfrac{4\pi}{3}(\varepsilon/A)^{3/2}$.

**Coarse mesh, $\varepsilon\le\varepsilon_c$.** All mesh points other than $\Gamma$ lie at depth $\varepsilon_c$ or more, so only tetrahedra touching $\Gamma$ contribute. There the interpolated depth is $Ah(|k_x|+|k_y|+|k_z|)$. The volume is an octahedron:

$$\Omega=\frac43\left(\frac{\varepsilon}{Ah}\right)^3,\qquad \frac{\Omega}{\Omega_0}=\frac1\pi\left(\frac{\varepsilon}{\varepsilon_c}\right)^{3/2}.$$

The density near the top then grows as $\varepsilon^2$ instead of $\varepsilon^{1/2}$.

**Fine mesh, $\varepsilon\gg\varepsilon_c$.** The interpolated band lies below the parabola by

$$\delta(\mathbf k)=\varepsilon_c\sum_{i=x,y,z}s_i(1-s_i),$$

where $s_i$ is the fractional position in the cube. Its cell average is $\varepsilon_c/2$. On a sphere of radius $K=\sqrt{\varepsilon/A}$, a harmonic of $\delta$ with wave number $G=2\pi j/h$, $j\ge1$, averages to its amplitude times $\sin(GK)/(GK)$, which vanishes as $h/K\to0$. The displacement of the energy surface is $O(h^2/K)$, small compared with $h$. The mean shift therefore sets the leading correction:

$$\frac{\Omega}{\Omega_0}=\left(1-\frac{\varepsilon_c}{2\varepsilon}\right)^{3/2}+\dots=1-\frac{3\varepsilon_c}{4\varepsilon}+\dots$$

The crossover scale is $\varepsilon\sim\varepsilon_c$. The octahedral law ends at $\varepsilon=\varepsilon_c$ with $\Omega/\Omega_0=1/\pi$.

Shape returns here. For this parabola and a general tetrahedron with edges $l_{ij}$, the mean interpolation shift is $\tfrac{A}{20}\sum_{i<j}l_{ij}^2$. In the present mesh the sum is $10h^2$, which reproduces $\varepsilon_c/2$. Shape independence belongs to the integral of the interpolated band, not to the interpolation error.

## Numbers for silicon

The spin-orbit splitting of the Si valence band at $\Gamma$ is $\Delta=$ 0.044 eV at 300 K (compiled value, Ioffe Institute NSM archive). I use it as the depth at which I judge the mesh. The band remains the single parabolic model, so the results below are the model's.

Setting $\varepsilon_c=\Delta$ gives the crossover spacing

$$h_\Delta=\sqrt{\Delta/A}=\ \text{0.760}\ \mathrm{nm^{-1}} .$$

At $T=$ 300 K the condition $\sigma=\pi k_BT/\sqrt3$ for a tetrahedron touching $\Gamma$ gives $\varepsilon_c=2\pi k_BT/\sqrt3=$ 93.8 meV, hence $h_T=$ 1.11 nm$^{-1}$.

| $h$ (nm$^{-1}$) | $\varepsilon_c$ (meV) | regime at depth $\Delta$ | $\Omega/\Omega_0$ at $\Delta$ |
|---|---|---|---|
| 0.1 | 0.762 | fine, leading correction | 0.987 |
| 0.2 | 3.05 | fine, leading correction | 0.948 |
| 1 | 76.2 | coarse, octahedron | 0.140 |
| 2 | 305 | coarse, octahedron | 0.0175 |

At $h=$ 1 nm$^{-1}$ one tetrahedron touching $\Gamma$ peaks at $g_{\max}/f=$ 9.84 eV$^{-1}$. This ratio scales as $h^{-2}$ and $f$ as $h^3$, so the tetrahedron's own peak $g_{\max}$ is proportional to $h$.